# Harmonics of specular diffraction oscillations in layer-by-layer growth: verification in Python

```python
# RESULT UNDER TEST
# Perfect layer-by-layer growth, antiphase, coherent specular intensity I
# divided by that of the smooth surface:
#   I(t) = (1-2*theta)^2 = 1/3 + sum_n 4/(pi n)^2 cos(2 pi n t)
# t: deposited monolayers (ML); theta: fractional part of t;
# phi: phase between adjacent terraces, 2 k d sin(angle outside crystal);
# d: step height; k: electron wave number; a_n: real cosine amplitude.
# The example is CaF2(111) with rough or round input parameters.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.ndimage import gaussian_filter

pi = np.pi


def ideal(t):
    return (1 - 2 * (t % 1.0))**2


def amplitude_formula(n, phi=pi):
    return 4 * np.sin(phi / 2)**2 / (pi * n)**2


M = 4000
grid = (np.arange(M) + 0.5) / M


def harmonics(signal):
    """Amplitudes of harmonics 1 and 2 of one sampled period."""
    return [abs(2 * np.mean(signal * np.exp(-2j * pi * n * grid)))
            for n in (1, 2)]


# --- Specular and diffuse intensity of explicit two-level island patterns
rng = np.random.default_rng(4)
for theta_target in (0.2, 0.5, 0.83):
    field = gaussian_filter(rng.normal(size=(128, 128)), 4, mode="wrap")
    height = (field > np.quantile(field, 1 - theta_target)).astype(int)
    cov = height.mean()
    for phi in (pi, 1.1):
        wave = np.fft.fft2(np.exp(1j * phi * height)) / height.size
        power = abs(wave)**2
        lost = 2 * cov * (1 - cov) * (1 - np.cos(phi))
        assert abs(power[0, 0] - (1 - lost)) < 1e-10
        assert abs(power.sum() - power[0, 0] - lost) < 1e-10

# --- Fourier coefficients by quadrature, at and away from antiphase
for phi in (pi, 2.0, 0.7):
    def intensity(t, phase=phi):
        return abs(1 - t + t * np.exp(1j * phase))**2
    for n in range(1, 7):
        c = 2 * quad(intensity, 0, 1, weight="cos", wvar=2 * pi * n)[0]
        s = 2 * quad(intensity, 0, 1, weight="sin", wvar=2 * pi * n)[0]
        assert abs(c - amplitude_formula(n, phi)) < 1e-9
        assert abs(s) < 1e-9
mean_I = quad(ideal, 0, 1)[0]
mean_square = quad(lambda t: ideal(t)**2, 0, 1)[0]
orders = np.arange(1, 20001)
a_all = amplitude_formula(orders)
assert abs(mean_I - 1 / 3) < 1e-10
assert abs(mean_I**2 + np.sum(a_all**2) / 2 - mean_square) < 1e-9
for t in (0.0, 0.3, 7.5, 12.81):
    series = mean_I + np.sum(a_all * np.cos(2 * pi * orders * t))
    assert abs(series - ideal(t)) < 1e-4   # truncated tail is about 2e-5
eps = 1e-6
slope_jump = ((ideal(eps) - ideal(0.0)) / eps
              - (ideal(1.0) - ideal(1 - eps)) / eps)
assert abs(slope_jump + 8) < 1e-4  # right slope minus left slope

# --- Example: geometry
lattice = 0.546       # nm, rough
energy_keV = 15.0
inner_V = 10.0        # eV, round
rate = 1.5            # nm/min
island_L = 100.0      # nm, mean island period along the beam
d = lattice / np.sqrt(3)
E = energy_keV * 1e3 * sc.e
mc2 = sc.m_e * sc.c**2
p = np.sqrt(E**2 + 2 * E * mc2) / sc.c
gamma = 1 + E / mc2
assert abs(p / (gamma * sc.m_e * sc.c * np.sqrt(1 - gamma**-2)) - 1) < 1e-10
lam = sc.h / p * 1e9
k = 2 * pi / lam
order_m = 1
angle = np.arcsin((order_m + 0.5) * lam / (2 * d))
kz = k * np.sin(angle)
kin = np.sqrt(kz**2 + 2 * gamma * sc.m_e * inner_V * sc.e
              / sc.hbar**2 * 1e-18)
inside_angle = np.arctan(kin / (k * np.cos(angle)))


def reflected(z0):
    """Reflection from a refracting half-space with surface at z0."""
    up, down = np.exp(1j * kz * z0), np.exp(-1j * kz * z0)
    tr = np.exp(-1j * kin * z0)
    matrix = np.array([[up, -tr], [kz * up, kin * tr]])
    return np.linalg.solve(matrix, np.array([-down, kz * down]))[0]


assert abs(reflected(d) / reflected(0.0) + 1) < 1e-9
assert abs(reflected(0.6 * d) / reflected(0.0)
           - np.exp(-2j * kz * 0.6 * d)) < 1e-9
period = d / rate * 60

# --- Neglected effects, one at a time
base = harmonics(ideal(grid))
assert abs(base[0] - amplitude_formula(1)) < 1e-6
effects = {}
misset = 0.05         # degree
phi_off = 2 * k * d * np.sin(angle + np.radians(misset))
effects["angle error"] = harmonics(
    abs(1 - grid + grid * np.exp(1j * phi_off))**2)

exposure = 0.5        # s
offsets = (np.arange(400) + 0.5) / 400 - 0.5
frame = exposure / period
effects["camera exposure"] = harmonics(
    np.mean([ideal(grid + frame * x) for x in offsets], axis=0))
flux_half = 0.01      # uniform spread of local flux, plus or minus
effects["flux spread, layer 11"] = harmonics(np.mean(
    [ideal((10 + grid) * (1 + 2 * flux_half * x)) for x in offsets], axis=0))
for i, n in enumerate((1, 2)):
    got = effects["camera exposure"][i] / base[i]
    assert abs(got - np.sinc(n * frame)) < 1e-3
    got = effects["flux spread, layer 11"][i] / base[i]
    assert abs(got - np.sinc(n * 2 * flux_half * 10.5)) < 0.02

# Random strips: exponential widths, means theta*L and (1-theta)*L.
for theta in (0.3, 0.5):
    leave_low, leave_high = 1 / ((1 - theta) * island_L), 1 / (theta * island_L)
    generator = np.array([[-leave_low, leave_low], [leave_high, -leave_high]])
    sign, weight = np.array([1.0, -1.0]), np.array([1 - theta, theta])
    xi = theta * (1 - theta) * island_L
    for x in (5.0, 40.0):
        corr = (weight * sign) @ expm(generator * x) @ sign
        covariance = corr - (weight @ sign)**2
        assert abs(covariance - 4 * theta * (1 - theta)
                   * np.exp(-x / xi)) < 1e-10
accept_mrad = 0.5     # detector half-acceptance
q_accept = kz * accept_mrad * 1e-3
xi_half = island_L / 4
caught_half = 2 / pi * np.arctan(q_accept * xi_half)
caught_direct = 2 / pi * quad(
    lambda x: np.exp(-x / xi_half) * q_accept * np.sinc(q_accept * x / pi),
    0, 40 * xi_half, limit=300)[0]
assert abs(caught_half - caught_direct) < 1e-7
caught = 2 / pi * np.arctan(q_accept * grid * (1 - grid) * island_L)
effects["diffuse collected"] = harmonics(
    ideal(grid) + 4 * grid * (1 - grid) * caught)


# Rate equations: material on an exposed upper layer fills vacancies one
# layer below at dimensionless rate 'transfer'.
def layer_three(transfer):
    levels = 8

    def rhs(t, th):
        full = np.concatenate(([1.0, 1.0], th, [0.0, 0.0]))
        low2, low = full[:levels], full[1:levels + 1]
        here = full[2:levels + 2]
        up, up2 = full[3:levels + 3], full[4:levels + 4]
        return ((low - here) + transfer * (up - up2) * (low - here)
                - transfer * (here - up) * (low2 - low))
    sol = solve_ivp(rhs, (0, 3), np.zeros(levels), method="LSODA",
                    t_eval=2 + grid, rtol=1e-8, atol=1e-11)
    assert sol.success
    assert np.max(abs(sol.y.sum(axis=0) - sol.t)) < 1e-3
    full = np.vstack((np.ones(M), sol.y, np.zeros(M)))
    exposed = full[:-1] - full[1:]
    signs = (-1.0)**np.arange(levels + 1)
    return harmonics((signs @ exposed)**2)


transfer_rate = 1000.0
effects["early next layer"] = layer_three(transfer_rate)
fast = layer_three(1e4)
for i in (0, 1):
    assert abs(fast[i] - base[i]) < abs(effects["early next layer"][i] - base[i])
assert abs(fast[0] / base[0] - 1) < 0.05

# Worst-case shadow: two dark zones on each lower strip.
shadow = d / np.tan(angle)
dark = 2 * shadow / island_L
gap = 0.6 * island_L
visible = quad(lambda x: (x - 2 * shadow) * np.exp(-x / gap) / gap,
               2 * shadow, 2 * shadow + 50 * gap, limit=200)[0]
assert abs(visible / (gap * np.exp(-2 * shadow / gap)) - 1) < 1e-7
effects["worst-case shadow"] = harmonics(
    ((1 - grid) * np.exp(-dark / (1 - grid)) - grid)**2)

# --- Output
print(f"CaF2 lattice constant (rough input): {lattice:.3f} nm")
print(f"Step height d: {d:.4f} nm")
print(f"Beam energy: {energy_keV:.1f} keV")
print(f"Electron wavelength: {lam:.6f} nm")
print(f"Antiphase order m: {order_m}")
print(f"Antiphase angle outside: {np.degrees(angle):.3f} degree")
print(f"Terrace phase / pi: {2 * kz * d / pi:.4f}")
print(f"Inner potential (round input): {inner_V:.1f} eV")
print(f"Angle inside crystal: {np.degrees(inside_angle):.3f} degree")
print(f"Wrong phase / pi from inside angle: {2 * kin * d / pi:.3f}")
print(f"Growth rate: {rate:.2f} nm/min")
print(f"Oscillation period: {period:.3f} s")
print(f"First-harmonic frequency: {1 / period:.5f} Hz")
print(f"Second-harmonic frequency: {2 / period:.5f} Hz")
print(f"Mean normalized intensity: {mean_I:.6f}")
print(f"Mean square intensity: {mean_square:.6f}")
for n in range(1, 5):
    value = 2 * quad(ideal, 0, 1, weight="cos", wvar=2 * pi * n)[0]
    print(f"Harmonic {n} amplitude (quadrature): {value:.6f}")
print(f"Second/first amplitude ratio: {base[1] / base[0]:.6f}")
print(f"Second/first power ratio: {(base[1] / base[0])**2:.6f}")
for t in (0.25, 0.5, 1.0):
    short = mean_I + sum(amplitude_formula(n) * np.cos(2 * pi * n * t)
                         for n in (1, 2, 3))
    print(f"t={t:.2f} ML: I={ideal(t):.4f}, mean+3 harmonics={short:.4f}")
print(f"Angle error: {misset:.3f} degree")
print(f"Camera exposure: {exposure:.2f} s")
print(f"Flux half-spread: {100 * flux_half:.1f} percent")
print(f"Mean island period: {island_L:.1f} nm")
print(f"Detector half-acceptance: {accept_mrad:.2f} mrad")
print(f"Diffuse fraction caught at half coverage: {caught_half:.4f}")
print(f"Interlayer transfer rate: {transfer_rate:.0f} per ML")
print(f"Shadow length per step: {shadow:.2f} nm")
print(f"Two shadow lengths / island period: {dark:.4f}")
print("Effects one at a time: first amplitude, second/first ratio")
for name, (first, second) in effects.items():
    print(f"  {name}: {first:.4f}, {second / first:.4f}")
print(f"  early next layer, transfer 10000 per ML: "
      f"{fast[0]:.4f}, {fast[1] / fast[0]:.4f}")
print("PASS")
```

Output:

```
CaF2 lattice constant (rough input): 0.546 nm
Step height d: 0.3152 nm
Beam energy: 15.0 keV
Electron wavelength: 0.009941 nm
Antiphase order m: 1
Antiphase angle outside: 1.355 degree
Terrace phase / pi: 3.0000
Inner potential (round input): 10.0 eV
Angle inside crystal: 2.014 degree
Wrong phase / pi from inside angle: 4.459
Growth rate: 1.50 nm/min
Oscillation period: 12.609 s
First-harmonic frequency: 0.07931 Hz
Second-harmonic frequency: 0.15861 Hz
Mean normalized intensity: 0.333333
Mean square intensity: 0.200000
Harmonic 1 amplitude (quadrature): 0.405285
Harmonic 2 amplitude (quadrature): 0.101321
Harmonic 3 amplitude (quadrature): 0.045032
Harmonic 4 amplitude (quadrature): 0.025330
Second/first amplitude ratio: 0.250000
Second/first power ratio: 0.062500
t=0.25 ML: I=0.2500, mean+3 harmonics=0.2320
t=0.50 ML: I=0.0000, mean+3 harmonics=-0.0157
t=1.00 ML: I=1.0000, mean+3 harmonics=0.8850
Angle error: 0.050 degree
Camera exposure: 0.50 s
Flux half-spread: 1.0 percent
Mean island period: 100.0 nm
Detector half-acceptance: 0.50 mrad
Diffuse fraction caught at half coverage: 0.1176
Interlayer transfer rate: 1000 per ML
Shadow length per step: 13.32 nm
Two shadow lengths / island period: 0.2665
Effects one at a time: first amplitude, second/first ratio
  angle error: 0.3932, 0.2500
  camera exposure: 0.4042, 0.2481
  flux spread, layer 11: 0.3765, 0.1975
  diffuse collected: 0.3474, 0.2808
  early next layer: 0.3737, 0.2135
  worst-case shadow: 0.3844, 0.2753
  early next layer, transfer 10000 per ML: 0.4003, 0.2434
PASS
```
